# Effective conductivity of a two-dimensional polycrystal by duality rotation: verification in Python

```python
# Result under test: a plane polycrystal whose grains all have principal
# conductivities s1, s2 (only the axis angle theta varies) has an effective
# tensor S with det S = s1*s2; if S is isotropic, S = sqrt(s1*s2) * identity.
# Symbols: sigma = local conductivity tensor, E = field, j = current density,
# S = effective tensor from <j> = S <E>, c = sqrt(s1*s2), R = quarter turn.
# Fields come from bilinear finite elements for the potential; this scheme
# does not contain the duality, so det S = s1*s2 can only emerge on refinement.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import splu

# ---------- finite elements on square elements ----------
STIFF = np.array([[1.0, -1.0], [-1.0, 1.0]])
MASS = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
MIXED = np.array([[-0.5, -0.5], [0.5, 0.5]])
KXX, KYY = np.kron(MASS, STIFF), np.kron(STIFF, MASS)
KXY = np.kron(MIXED.T, MIXED)
KXY = KXY + KXY.T
TURN = np.array([[0.0, -1.0], [1.0, 0.0]])


def rotated_tensor(theta, a, b):
    co, si = np.cos(theta), np.sin(theta)
    t = np.empty(theta.shape + (2, 2))
    t[..., 0, 0] = a * co**2 + b * si**2
    t[..., 1, 1] = a * si**2 + b * co**2
    t[..., 0, 1] = t[..., 1, 0] = (a - b) * co * si
    return t


def assemble(sigma, periodic):
    ny, nx = sigma.shape[:2]
    my, mx = (ny, nx) if periodic else (ny + 1, nx + 1)
    iy, ix = np.indices((ny, nx))
    nodes = np.stack([((iy + b) % my) * mx + (ix + a) % mx
                      for b in (0, 1) for a in (0, 1)], -1).reshape(-1, 4)
    s = sigma.reshape(-1, 2, 2)[:, :, :, None, None]
    local = s[:, 0, 0] * KXX + s[:, 1, 1] * KYY + s[:, 0, 1] * KXY
    rows = np.repeat(nodes, 4, axis=1).ravel()
    cols = np.tile(nodes, (1, 4)).ravel()
    matrix = csc_matrix((local.ravel(), (rows, cols)), shape=(my * mx, my * mx))
    return matrix, nodes, local


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
                diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))


def solve_cell(sigma):
    """Effective tensor, and fields and currents for unit mean fields."""
    matrix, nodes, local = assemble(sigma, True)
    lu = factor(matrix[1:, 1:])
    affine = np.array([[0.0, 1.0, 0.0, 1.0], [0.0, 0.0, 1.0, 1.0]])
    fields = np.empty((len(nodes), 2, 2))
    for k in range(2):
        load = -np.bincount(nodes.ravel(), weights=(local @ affine[k]).ravel(),
                            minlength=matrix.shape[0])
        u = np.zeros(matrix.shape[0])
        u[1:] = lu.solve(load[1:])
        v = u[nodes] + affine[k]
        fields[:, 0, k] = (v[:, 1] - v[:, 0] + v[:, 3] - v[:, 2]) / 2
        fields[:, 1, k] = (v[:, 2] - v[:, 0] + v[:, 3] - v[:, 1]) / 2
    currents = sigma.reshape(-1, 2, 2) @ fields
    return currents.mean(axis=0), fields, currents


def conductance_x(sigma):
    """Electrodes on the left and right edges, other two edges insulating."""
    matrix, _, _ = assemble(sigma, False)
    nx = sigma.shape[1]
    column = np.arange(matrix.shape[0]) % (nx + 1)
    u = (column == nx).astype(float)
    free = np.flatnonzero((column > 0) & (column < nx))
    u[free] = factor(matrix[free][:, free]).solve(-(matrix @ u)[free])
    return u @ (matrix @ u)


def conductance_y(sigma):
    swapped = sigma.transpose(1, 0, 2, 3)[:, :, ::-1, ::-1]
    return conductance_x(np.ascontiguousarray(swapped))


def tiles(theta, per_tile):
    return np.kron(theta, np.ones((per_tile, per_tile)))


# ---------- algebra of the quarter turn ----------
p, q, r, t, th = sp.symbols("p q r t theta", real=True)
a1, a2 = sp.symbols("a1 a2", positive=True)
Rs = sp.Matrix([[0, -1], [1, 0]])
M = sp.Matrix([[p, q], [r, t]])
assert sp.simplify(Rs * M.inv() * Rs.T - M.T / M.det()) == sp.zeros(2, 2)
Q = sp.Matrix([[sp.cos(th), -sp.sin(th)], [sp.sin(th), sp.cos(th)]])
grain = Q * sp.diag(a1, a2) * Q.T
grain_inverse = Q * sp.diag(1 / a1, 1 / a2) * Q.T
dual_grain = a1 * a2 * Rs * grain_inverse * Rs.T
assert sp.simplify(dual_grain - grain) == sp.zeros(2, 2)

# ---------- smooth anisotropic texture, contrast 10 ----------
big, small = 10.0, 1.0
c_test = np.sqrt(big * small)
det_error, dual_error = [], []
for n in (96, 192):
    y, x = (np.indices((n, n)) + 0.5) * 2 * np.pi / n
    angle = 0.9 * np.sin(x) + 0.5 * np.cos(y) + 0.6 * np.sin(x + y)
    S, fields, currents = solve_cell(rotated_tensor(angle, big, small))
    det_error.append(np.linalg.det(S) / (big * small) - 1)
    dual = currents[:, :, 0] @ TURN.T / c_test
    same_film = fields @ dual.mean(axis=0)
    dual_error.append(np.sqrt(np.mean((dual - same_film)**2) / np.mean(dual**2)))
S_smooth = S
power = np.mean(np.sum(fields[:, :, 0] * currents[:, :, 0], axis=1))
det_limit = (4 * det_error[1] - det_error[0]) / 3
print(f"Smooth texture, s1 = {big:.0f}, s2 = {small:.0f} (dimensionless)")
print(f"  Sxx, Syy, Sxy = {S[0, 0]:.4f}, {S[1, 1]:.4f}, {S[0, 1]:.4f}")
print(f"  det S/(s1 s2) - 1, mesh 96: {det_error[0]:.2e}, mesh 192: {det_error[1]:.2e}")
print(f"  same, extrapolated to zero mesh size: {det_limit:.1e}")
print(f"  dual field against same-film field, rms relative error,"
      f" mesh 96: {dual_error[0]:.1e}, mesh 192: {dual_error[1]:.1e}")
print(f"  mean power <E.j> / (<E>.<j>) = {power / S[0, 0]:.5f}")
assert abs(S[0, 0] - S[1, 1]) > 0.05 * c_test      # the cell is truly anisotropic
assert 3.5 < det_error[0] / det_error[1] < 4.5     # second-order convergence
assert abs(det_limit) < 3e-4
assert dual_error[1] < 0.02 and dual_error[0] / dual_error[1] > 3
assert abs(power / S[0, 0] - 1) < 0.01             # midpoint quadrature error

# ---------- worked example: few-layer black phosphorus, rough values ----------
temperature, density = 300.0, 5e12 * 1e4
mob1, mob2, mass1, mass2 = 600.0, 250.0, 0.15, 0.9
grain_size = 1e-6
e, hbar, me = const.e, const.hbar, const.m_e
s1, s2 = (e * density * m * 1e-4 * 1e3 for m in (mob1, mob2))     # mS
c = np.sqrt(s1 * s2)
sheet_res = 1e3 / c
print("Film: rough typical inputs")
print(f"  T = {temperature:.0f} K, hole density = {density * 1e-4:.1e} cm^-2,"
      f" grain size = {grain_size * 1e6:.1f} um")
print(f"  mobilities = {mob1:.0f}, {mob2:.0f} cm2/Vs; masses = {mass1}, {mass2} m_e")
print(f"  principal sheet conductances s1, s2 = {s1:.4f}, {s2:.4f} mS")
print(f"  effective sheet conductance sqrt(s1 s2) = {c:.4f} mS")
print(f"  effective mobility = {np.sqrt(mob1 * mob2):.1f} cm2/Vs")
print(f"  effective sheet resistance = {sheet_res:.0f} ohm")
print(f"  arithmetic mean = {(s1 + s2) / 2:.4f} mS,"
      f" harmonic mean = {2 * s1 * s2 / (s1 + s2):.4f} mS")

# sharp grains, 8 x 8 per cell, pattern invariant under a quarter turn
rng = np.random.default_rng(7)
quarter = rng.uniform(0, np.pi, (4, 4))
pattern = np.block([[quarter, np.rot90(quarter, 3) + np.pi / 2],
                    [np.rot90(quarter) + np.pi / 2, np.rot90(quarter, 2)]])
values = []
for per_tile in (8, 16, 32):
    S = solve_cell(rotated_tensor(tiles(pattern, per_tile), s1, s2))[0]
    assert abs(S[0, 0] - S[1, 1]) < 1e-7 * c and abs(S[0, 1]) < 1e-7 * c
    values.append(S[0, 0])
d1, d2 = values[1] - values[0], values[2] - values[1]
limit = values[2] - d2**2 / (d2 - d1)
print("Sharp-grained isotropic film, computed sheet conductance")
print("  8, 16, 32 elements per grain side: "
      + ", ".join(f"{v:.5f}" for v in values) + " mS")
print(f"  extrapolated = {limit:.5f} mS, relative to sqrt(s1 s2): {limit / c - 1:.1e}")
assert abs(values[2] / c - 1) < 3e-3
assert abs(limit / c - 1) < 7e-4

# rectangle of 4 x 6 random grains between electrodes
rectangle = rng.uniform(0, np.pi, (4, 6))
product_error = []
for per_tile in (8, 24):
    film = rotated_tensor(tiles(rectangle, per_tile), s1, s2)
    gx, gy = conductance_x(film), conductance_y(film)
    product_error.append(gx * gy / (s1 * s2) - 1)
print("Rectangle, 6 grains long and 4 wide, with electrodes")
print(f"  Gx = {gx:.4f} mS, Gy = {gy:.4f} mS, sqrt(Gx Gy) = {np.sqrt(gx * gy):.4f} mS")
print(f"  Gx Gy/(s1 s2) - 1, 8 elements per grain: {product_error[0]:.1e},"
      f" 24: {product_error[1]:.1e}")
assert abs(product_error[1]) < 0.01
assert abs(product_error[0] / product_error[1]) > 2.5

# scatter between finite random samples
scatter = []
samples = 20
for side in (4, 16):
    parts = []
    for _ in range(samples):
        angle = tiles(rng.uniform(0, np.pi, (side, side)), 6)
        S = solve_cell(rotated_tensor(angle, s1, s2))[0]
        parts += [(S[0, 0] - S[1, 1]) / (2 * c), S[0, 1] / c]
    scatter.append(np.sqrt(np.mean(np.square(parts))))
print(f"Anisotropy left in finite random samples (rms, {samples} samples each)")
print(f"  4 x 4 grains: {100 * scatter[0]:.2f} %, 16 x 16 grains: {100 * scatter[1]:.2f} %,"
      f" ratio {scatter[0] / scatter[1]:.2f}")
assert 2.5 < scatter[0] / scatter[1] < 6           # inverse side length gives 4

# ---------- size of neglected effects ----------
kT = const.k * temperature
mass_dos = np.sqrt(mass1 * mass2)
eta = np.log(np.expm1(density * np.pi * hbar**2 / (mass_dos * me * kT)))
mean_energy = kT * quad(lambda z: z / (1 + np.exp(z - eta)), 0, 60)[0] \
    / np.log1p(np.exp(eta))
paths = [np.sqrt(mean_energy / (m * me)) * mu * 1e-4 * m * me / e
         for m, mu in ((mass1, mob1), (mass2, mob2))]
wave = np.sqrt(2 * mass_dos * me * kT) / hbar


def line_conductance(barrier):
    """Over-barrier conductance per length of boundary, S/m; barrier in J."""
    shift = barrier / kT - eta
    integral = quad(lambda z: np.sqrt(z) / (4 * np.cosh((z + shift) / 2)**2), 0, 60)[0]
    return 2 * e**2 / const.h * wave / np.pi * integral


# direct sum over wave vectors for a 0.1 eV barrier
count = 1000
start = np.sqrt(0.1 * e / kT)
step_x, step_y = (8 - start) / count, 8 / count
kx = (start + (np.arange(count) + 0.5) * step_x)[:, None] * wave
ky = ((np.arange(count) + 0.5) * step_y)[None, :] * wave
energy = hbar**2 * (kx**2 + ky**2) / (2 * mass_dos * me)
minus_df = 1 / (4 * kT * np.cosh((energy / kT - eta) / 2)**2)
velocity = hbar * kx / (mass_dos * me)
direct = 2 * e**2 * 2 * np.sum(velocity * minus_df) \
    * step_x * step_y * wave**2 / (2 * np.pi)**2
assert abs(direct / line_conductance(0.1 * e) - 1) < 1e-3

print("Neglected effects")
print(f"  chemical potential above band edge = {eta * kT / e * 1e3:.1f} meV,"
      f" kT = {kT / e * 1e3:.1f} meV")
print(f"  mean free paths along the two axes (from rms velocity component) = {paths[0] * 1e9:.1f},"
      f" {paths[1] * 1e9:.1f} nm")
print(f"  longest path / grain size = {100 * max(paths) / grain_size:.1f} %")
for height in (0.05, 0.10):
    line_res = 1 / line_conductance(height * e) - 1 / line_conductance(0.0)
    extra = line_res / grain_size
    print(f"  barrier {height:.2f} eV: boundary resistance = {line_res * 1e6:.0f} ohm um,"
          f" adds {extra:.0f} ohm = {100 * extra / sheet_res:.0f} %")

# the higher barrier put into the film as thin resistive layers
per_tile = 32
film = rotated_tensor(tiles(pattern, per_tile), s1, s2)
iy, ix = np.indices(film.shape[:2])
layer = (ix % per_tile == 0) | (iy % per_tile == 0)
thickness = 1 / per_tile
layer_ratio = thickness / (thickness + extra / sheet_res)
film[layer] = layer_ratio * c * np.eye(2)
S = solve_cell(film)[0]
res_film = 1e3 / np.sqrt(np.linalg.det(S))
res_series = sheet_res + extra
print(f"  film with {height:.2f} eV boundaries: series estimate = {res_series:.0f} ohm,"
      f" computed = {res_film:.0f} ohm")
assert res_film > 1.2 * sheet_res                  # the square-root law fails here
assert abs(res_film / res_series - 1) < 0.10       # estimate ignores uneven current and the area taken up by the layers
print("tests ok")
```

It prints:

```
Smooth texture, s1 = 10, s2 = 1 (dimensionless)
  Sxx, Syy, Sxy = 4.3920, 2.6748, -1.3210
  det S/(s1 s2) - 1, mesh 96: 1.02e-03, mesh 192: 2.55e-04
  same, extrapolated to zero mesh size: 1.1e-06
  dual field against same-film field, rms relative error, mesh 96: 2.3e-03, mesh 192: 6.0e-04
  mean power <E.j> / (<E>.<j>) = 0.99987
Film: rough typical inputs
  T = 300 K, hole density = 5.0e+12 cm^-2, grain size = 1.0 um
  mobilities = 600, 250 cm2/Vs; masses = 0.15, 0.9 m_e
  principal sheet conductances s1, s2 = 0.4807, 0.2003 mS
  effective sheet conductance sqrt(s1 s2) = 0.3103 mS
  effective mobility = 387.3 cm2/Vs
  effective sheet resistance = 3223 ohm
  arithmetic mean = 0.3405 mS, harmonic mean = 0.2827 mS
Sharp-grained isotropic film, computed sheet conductance
  8, 16, 32 elements per grain side: 0.31063, 0.31038, 0.31030 mS
  extrapolated = 0.31026 mS, relative to sqrt(s1 s2): -2.5e-06
Rectangle, 6 grains long and 4 wide, with electrodes
  Gx = 0.2175 mS, Gy = 0.4427 mS, sqrt(Gx Gy) = 0.3103 mS
  Gx Gy/(s1 s2) - 1, 8 elements per grain: 1.7e-03, 24: 2.6e-04
Anisotropy left in finite random samples (rms, 20 samples each)
  4 x 4 grains: 6.87 %, 16 x 16 grains: 2.33 %, ratio 2.95
Neglected effects
  chemical potential above band edge = 24.0 meV, kT = 25.9 meV
  mean free paths along the two axes (from rms velocity component) = 10.4, 10.6 nm
  longest path / grain size = 1.1 %
  barrier 0.05 eV: boundary resistance = 221 ohm um, adds 221 ohm = 7 %
  barrier 0.10 eV: boundary resistance = 1708 ohm um, adds 1708 ohm = 53 %
  film with 0.10 eV boundaries: series estimate = 4931 ohm, computed = 5150 ohm
tests ok
```
